# Fast rotation of a dihydrogen ligand and the T1-minimum distance: verification in Python

```python
"""
Result under test: fast rotation of H-H about a perpendicular axis, with
<exp(2 i phi)> = 0 and tau_i much shorter than tau_c, divides the proton
dipolar relaxation rate by 4, so the distance inferred from a given T1 minimum is multiplied by (1/4)**(1/6).
Symbols: r = H-H distance, omega = Larmor angular frequency,
tau_c = rank-2 tumbling time, tau_i = decay time of exp(2 i phi),
b = mu0 gamma^2 hbar/(4 pi), F = rate factor left by fast internal motion,
V2 = twofold barrier in V(phi) = V2 (1 - cos 2 phi)/2.
SI units inside; printed units are stated on each line.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import ive

gamma = const.physical_constants["proton gyromag. ratio"][0]
b = const.mu_0 / (4 * np.pi) * gamma**2 * const.hbar
ANG = 1e-10


def g(x):
    """Dimensionless omega*[j(omega) + 4 j(2 omega)] at x = omega*tau."""
    return x / (1 + x**2) + 4 * x / (1 + 4 * x**2)


def peak(function):
    res = minimize_scalar(lambda x: -function(x), bounds=(0.1, 3.0),
                          method="bounded", options={"xatol": 1e-10})
    return res.x, -res.fun


def distance(t1_min, omega, g_effective):
    return (0.3 * b**2 * g_effective * t1_min / omega) ** (1 / 6)


def p2(c):
    return 1.5 * c**2 - 0.5


# Position of the minimum: cubic root against direct maximization.
roots = np.roots([-32, -20, -1, 5])
y_root = [z.real for z in roots if abs(z.imag) < 1e-10 and z.real > 0]
assert len(y_root) == 1
x_min = np.sqrt(y_root[0])
x_direct, g_max = peak(g)
assert abs(x_min - x_direct) < 1e-6

# Worked example: round input values.
nu_mhz, t1_min, temperature = 400.0, 0.020, 220.0
omega = 2 * np.pi * nu_mhz * 1e6
tau_c = x_min / omega
r_slow = distance(t1_min, omega, g_max)
r_fast = distance(t1_min, omega, g_max / 4)

# Two-spin operators for the stochastic Liouville calculation.
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
one2, one4 = np.eye(2), np.eye(4)
spin1 = np.array([np.kron(s, one2) for s in (sx, sy, sz)])
spin2 = np.array([np.kron(one2, s) for s in (sx, sy, sz)])
total = spin1 + spin2
scalar_product = sum(p @ q for p, q in zip(spin1, spin2))

# The coupling written with the total spin, for an arbitrary direction.
n_test = np.array([0.36, 0.48, 0.80])
a1, a2, at = (np.tensordot(n_test, s, 1) for s in (spin1, spin2, total))
total_squared = sum(s @ s for s in total)
assert np.allclose(scalar_product - 3 * a1 @ a2,
                   total_squared / 2 - 1.5 * at @ at)


def liouville_t1(r, jumps):
    """T1 from spin dynamics with random frame jumps at rate 1/tau_c.

    Time unit tau_c. 'jumps' is the rate matrix among four rotor angles
    90 degrees apart. The Laplace transform of <Iz(t)> at s gives 1/(s+1/T1).
    """
    coupling = b / r**3 * tau_c
    s = 1e-8
    nodes, weights = np.polynomial.legendre.leggauss(6)
    azimuths = 2 * np.pi * np.arange(10) / 10
    jump_part = np.kron(jumps, np.eye(16))
    average = np.zeros((64, 64), complex)
    for cb, weight in zip(nodes, weights):
        sb = np.sqrt(1 - cb**2)
        for alpha in azimuths:
            ca, sa = np.cos(alpha), np.sin(alpha)
            e1 = np.array([ca * cb, sa * cb, -sb])
            e2 = np.array([-sa, ca, 0.0])
            for start in azimuths:
                generator = jump_part.astype(complex)
                for k in range(4):
                    phi = start + k * np.pi / 2
                    n = np.cos(phi) * e1 + np.sin(phi) * e2
                    i1 = np.tensordot(n, spin1, 1)
                    i2 = np.tensordot(n, spin2, 1)
                    ham = x_min * total[2] + coupling * (
                        scalar_product - 3 * i1 @ i2)
                    block = slice(16 * k, 16 * k + 16)
                    generator[block, block] += -1j * (
                        np.kron(ham, one4) - np.kron(one4, ham.T))
                average += weight / 200 * np.linalg.inv(
                    (s + 1) * np.eye(64) - generator)
    iz = total[2].reshape(-1)
    initial = np.kron(np.ones(4) / 4, iz)
    final = average @ np.linalg.solve(np.eye(64) - average, initial)
    signal = (final.reshape(4, 16).sum(axis=0) @ iz.conj()).real
    signal /= (iz @ iz.conj()).real
    return tau_c / (1 / signal - s)


shift = np.roll(np.eye(4), 1, axis=0)
no_jumps = np.zeros((4, 4))
quarter_turns = 250.0 * (shift + shift.T - 2 * np.eye(4))
half_turns = 250.0 * (shift @ shift - np.eye(4))
ratio_i = 1 / (4 * 250.0)  # tau_i/tau_c for the quarter-turn jumps

t1_rigid_long = liouville_t1(r_slow, no_jumps)
t1_rigid = liouville_t1(r_fast, no_jumps)
t1_quarter = liouville_t1(r_fast, quarter_turns)
t1_half = liouville_t1(r_fast, half_turns)
# Tolerances cover rounding in the nearly singular Laplace solve.
assert abs(t1_rigid_long / t1_min - 1) < 1e-3
assert abs(4 * t1_rigid / t1_min - 1) < 1e-3
assert abs(t1_half / t1_rigid - 1) < 1e-3
g_jump = 0.25 * g(x_min) + 0.75 * g(x_min / (1 + 1 / ratio_i))
t1_formula = omega / (0.3 * (b / r_fast**3) ** 2 * g_jump)
assert abs(t1_quarter / t1_formula - 1) < 1e-3
# One percent covers the finite jump rate used here.
assert abs(t1_quarter / t1_rigid - 4) < 0.04

# Internal correlation function from the jump generator.
angles4 = np.arange(4) * np.pi / 2
kernel = p2(np.cos(angles4[:, None] - angles4[None, :]))
for t in (0.0003, 0.001, 0.004):
    direct = np.sum(kernel * expm(quarter_turns * t)) / 4
    assert abs(direct - 0.25 - 0.75 * np.exp(-t / ratio_i)) < 1e-10
    unchanged = np.sum(kernel * expm(half_turns * t)) / 4
    assert abs(unchanged - 1) < 1e-10

# Tumbling: rotational diffusion acting on the tensor n n - 1/3.
generators = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    generators[i, j, k], generators[i, k, j] = -1, 1
tensor = (np.diag([1.0, 0, 0]) - np.eye(3) / 3).reshape(-1)
for d_par in (1.0, 2.0):
    diffusion = np.zeros((9, 9))
    for d, gen in zip((1.0, 1.0, d_par), generators):
        rot = np.kron(gen, np.eye(3)) + np.kron(np.eye(3), gen)
        diffusion += d * rot @ rot
    for t in (0.05, 0.2):
        direct = 1.5 * tensor @ expm(diffusion * t) @ tensor
        law = 0.25 * np.exp(-6 * t) + 0.75 * np.exp(-(2 + 4 * d_par) * t)
        assert abs(direct - law) < 1e-10

# Fast-motion factor for hindered and tilted rotors. The quantum estimates
# keep the moment of inertia at r_fast, not at the longer inferred distance.
phi = 2 * np.pi * np.arange(360) / 360
pair_p2 = p2(np.cos(phi[:, None] - phi[None, :]))


def plateau(weight):
    probability = weight / weight.sum()
    return probability @ pair_p2 @ probability


thermal = const.k * temperature


def classical_order(v2):
    a = v2 / (2 * thermal)
    return ive(1, a) / ive(0, a)


def quantum_order(v2, r):
    """Thermal <cos 2 phi> over odd planar-rotor states (ortho H2)."""
    m = np.arange(-201, 202, 2)
    rot_const = const.hbar**2 / (const.m_p * r**2)
    neighbours = np.eye(len(m), k=1) + np.eye(len(m), k=-1)
    ham = np.diag(rot_const * m**2 + v2 / 2) - v2 / 4 * neighbours
    energy, states = np.linalg.eigh(ham / thermal)
    population = np.exp(-(energy - energy[0]))
    population /= population.sum()
    values = np.einsum("ik,ij,jk->k", states, neighbours / 2, states,
                       optimize=True)
    return population @ values


assert abs(plateau(np.exp(1.5 * np.cos(4 * phi))) - 0.25) < 1e-10
barriers = []
for v_kj in (4.0, 8.0):
    v2 = v_kj * 1e3 / const.N_A
    eta = classical_order(v2)
    f_cl = 0.25 + 0.75 * eta**2
    assert abs(plateau(np.exp(v2 * np.cos(2 * phi) / (2 * thermal)))
               - f_cl) < 1e-10
    # A heavy rotor must become classical, up to small quantum terms.
    assert abs(quantum_order(v2, 12 * r_fast) - eta) < 5e-3
    eta_q = quantum_order(v2, r_fast)
    f_q = 0.25 + 0.75 * eta_q**2
    barriers.append((v_kj, eta, f_cl, eta_q, f_q))

for beta in np.radians([40.0, 85.0]):
    cos_pair = np.cos(beta)**2 + np.sin(beta)**2 * np.cos(phi)
    f_tilt = p2(np.cos(beta))**2
    assert abs(np.mean(p2(cos_pair)) - f_tilt) < 1e-10

# Some of the neglected effects for the example.
finite = []
for tau_i in (1e-12, 10e-12):
    x_i = omega * tau_i
    _, g_eff = peak(lambda x: 0.25 * g(x) + 0.75 * g(1 / (1/x + 1/x_i)))
    finite.append((tau_i * 1e12, g_eff / g_max,
                   distance(t1_min, omega, g_eff) / ANG))
neighbour_rate = 0.3 * b**2 * g_max / omega * 4 / (2.6 * ANG)**6
rate_total = 1 / t1_min
r_neighbours = distance(1 / (rate_total - neighbour_rate), omega, g_max / 4)
_, g_aniso = peak(lambda x: 0.25 * g(x) + 0.75 * g(0.6 * x))
r_slow_aniso = distance(t1_min, omega, g_aniso)
rotor_speed_time = np.sqrt(const.m_p / 2 * r_fast**2 / thermal)

coefficient = (0.3 * b**2 * g_max / (2 * np.pi * 1e6)) ** (1 / 6) / ANG
print(f"input T1 minimum: {t1_min*1e3:.1f} ms")
print(f"input proton frequency: {nu_mhz:.0f} MHz")
print(f"input temperature: {temperature:.0f} K")
print(f"dipolar constant b: {b*1e30:.4e} rad/s angstrom^3")
print(f"y = (omega tau_c)^2 at minimum: {y_root[0]:.4f}")
print(f"omega tau_c at minimum: {x_min:.4f}")
print(f"maximum g: {g_max:.4f}")
print(f"tau_c at minimum: {tau_c*1e9:.4f} ns")
print(f"K tau_c at r_fast: {b/r_fast**3*tau_c:.2e}")
print("r = C (T1min/s)^(1/6) (nu/MHz)^(-1/6), in angstrom:")
print(f"  C without rotation: {coefficient:.3f}")
print(f"  C with fast rotation: {coefficient*0.25**(1/6):.3f}")
print(f"r without rotation: {r_slow/ANG:.4f} angstrom")
print(f"r with fast rotation: {r_fast/ANG:.4f} angstrom")
print(f"distance ratio: {r_fast/r_slow:.4f}")
print("stochastic Liouville T1 at the same tau_c:")
print(f"  rigid at r_slow: {t1_rigid_long*1e3:.3f} ms")
print(f"  rigid at r_fast: {t1_rigid*1e3:.3f} ms")
print(f"  quarter-turn jumps at r_fast: {t1_quarter*1e3:.3f} ms")
print(f"  half-turn jumps at r_fast: {t1_half*1e3:.3f} ms")
print(f"  tau_i/tau_c of quarter turns: {ratio_i:.4f}")
print(f"  T1 ratio quarter turns/rigid: {t1_quarter/t1_rigid:.4f}")
for v_kj, eta, f_cl, eta_q, f_q in barriers:
    print(f"twofold barrier {v_kj:.0f} kJ/mol:")
    print(f"  classical <cos 2phi>: {eta:.3f}, F: {f_cl:.3f}")
    print(f"  classical r: {r_slow/ANG*f_cl**(1/6):.3f} angstrom")
    print(f"  quantum <cos 2phi>: {eta_q:.3f}, F: {f_q:.3f}")
    print(f"  quantum r: {r_slow/ANG*f_q**(1/6):.3f} angstrom")
print(f"thermal time per radian: {rotor_speed_time*1e12:.3f} ps")
for t_ps, factor, r_value in finite:
    print(f"tau_i {t_ps:.0f} ps: F {factor:.4f}, r {r_value:.4f} angstrom")
print(f"5 degree tilt: F {f_tilt:.4f}")
print(f"  r with tilt: {r_slow/ANG*f_tilt**(1/6):.4f} angstrom")
print(f"total rate at minimum: {rate_total:.2f} 1/s")
print(f"four protons at 2.6 angstrom: {neighbour_rate:.2f} 1/s")
print(f"  r_fast after subtraction: {r_neighbours/ANG:.4f} angstrom")
print("tumbling diffusion ratio 2, unique axis = rotor axis:")
print(f"  rigid peak rate relative to isotropic: {g_aniso/g_max:.4f}")
print(f"  r without rotation: {r_slow_aniso/ANG:.4f} angstrom")
print(f"  distance ratio: {r_fast/r_slow_aniso:.4f}")
print("every check passed")
```

Printed output:

```
input T1 minimum: 20.0 ms
input proton frequency: 400 MHz
input temperature: 220 K
dipolar constant b: 7.5474e+05 rad/s angstrom^3
y = (omega tau_c)^2 at minimum: 0.3792
omega tau_c at minimum: 0.6158
maximum g: 1.4252
tau_c at minimum: 0.2450 ns
K tau_c at r_fast: 2.66e-04
r = C (T1min/s)^(1/6) (nu/MHz)^(-1/6), in angstrom:
  C without rotation: 5.817
  C with fast rotation: 4.617
r without rotation: 1.1166 angstrom
r with fast rotation: 0.8862 angstrom
distance ratio: 0.7937
stochastic Liouville T1 at the same tau_c:
  rigid at r_slow: 20.000 ms
  rigid at r_fast: 5.000 ms
  quarter-turn jumps at r_fast: 19.871 ms
  half-turn jumps at r_fast: 5.000 ms
  tau_i/tau_c of quarter turns: 0.0010
  T1 ratio quarter turns/rigid: 3.9743
twofold barrier 4 kJ/mol:
  classical <cos 2phi>: 0.479, F: 0.422
  classical r: 0.967 angstrom
  quantum <cos 2phi>: 0.408, F: 0.375
  quantum r: 0.948 angstrom
twofold barrier 8 kJ/mol:
  classical <cos 2phi>: 0.726, F: 0.646
  classical r: 1.038 angstrom
  quantum <cos 2phi>: 0.639, F: 0.556
  quantum r: 1.013 angstrom
thermal time per radian: 0.047 ps
tau_i 1 ps: F 0.2566, r 0.8901 angstrom
tau_i 10 ps: F 0.3134, r 0.9203 angstrom
5 degree tilt: F 0.2387
  r with tilt: 0.8795 angstrom
total rate at minimum: 50.00 1/s
four protons at 2.6 angstrom: 1.25 1/s
  r_fast after subtraction: 0.8900 angstrom
tumbling diffusion ratio 2, unique axis = rotor axis:
  rigid peak rate relative to isotropic: 0.9810
  r without rotation: 1.1130 angstrom
  distance ratio: 0.7962
every check passed
```
